# Infinite clusters in bond percolation on a Bethe lattice: a program that tests the result

```python
"""Bond percolation on the infinite Bethe lattice with three bonds per node.

Result under test: with bond probability p = 0.6 a chosen node belongs to an
infinite cluster with probability P = 1 - Q**3 = 19/27, where Q = (1-p)/p = 2/3
is the probability that one branch (a bond and all beyond it) gives no infinite
open path. For general p > 1/2, P = 1 - ((1-p)/p)**3; for p <= 1/2, P = 0.
Q_n is the probability that a branch does not reach depth n.
All quantities are pure numbers.
"""
from fractions import Fraction

import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

p = Fraction(3, 5)
Q = (1 - p) / p
P = 1 - Q**3
assert P == Fraction(19, 27)


def branch_failures(prob, depth):
    """List Q_0 ... Q_depth from the branch recursion."""
    values = [0 * prob]
    for _ in range(depth):
        values.append(1 - prob + prob * values[-1]**2)
    return values


def reach_by_enumeration(depth, prob):
    """Exact chance to reach a depth, from every bond configuration."""
    level_sizes = [3 * 2**k for k in range(depth)]
    bonds = sum(level_sizes)
    configs = np.arange(2**bonds, dtype=np.int32)
    is_open = [((configs >> b) & 1).astype(bool) for b in range(bonds)]
    number_open = np.zeros(len(configs), dtype=np.int32)
    for state in is_open:
        number_open += state
    connected = is_open[:3]
    start = 3
    for size in level_sizes[1:]:
        connected = [connected[i // 2] & is_open[start + i]
                     for i in range(size)]
        start += size
    reached = np.logical_or.reduce(connected)
    counts = np.bincount(number_open[reached], minlength=bonds + 1)
    return sum(int(c) * prob**k * (1 - prob)**(bonds - k)
               for k, c in enumerate(counts))


def tree_neighbours(node):
    """Nodes are paths from the chosen node, which is the empty path."""
    if node == ():
        return [(0,), (1,), (2,)]
    return [node[:-1], node + (0,), node + (1,)]


def grow_clusters(max_size):
    """Count all clusters holding the chosen node; check their boundaries."""
    clusters = {frozenset([()])}
    counts = []
    for size in range(1, max_size + 1):
        counts.append(len(clusters))
        larger = set()
        for cluster in clusters:
            outside = [m for node in cluster for m in tree_neighbours(node)
                       if m not in cluster]
            assert len(outside) == size + 2
            larger.update(cluster | {m} for m in outside)
        clusters = larger
    return counts


def cluster_weights(factor, max_size):
    """Cluster counts a_s times factor**(s-1), for s = 1 ... max_size."""
    branch = np.zeros(max_size)
    branch[0] = 1.0
    for k in range(1, max_size):
        branch[k] = factor * np.dot(branch[:k], branch[:k][::-1])
    pair = np.convolve(branch, branch)[:max_size]
    return np.convolve(pair, branch)[:max_size]


def size_probabilities(prob, max_size=1500):
    """Probability that the chosen node's cluster has s nodes."""
    return (1 - prob)**3 * cluster_weights(prob * (1 - prob), max_size)


def largest_share(first, second, nodes):
    """Share of all nodes that lie in the largest cluster."""
    graph = coo_matrix((np.ones(len(first), dtype=np.int8),
                        (first, second)), shape=(nodes, nodes))
    labels = connected_components(graph, directed=False)[1]
    return np.bincount(labels).max() / nodes


def random_graph_share(nodes, prob, rng):
    """Three bond ends per node, joined in random pairs."""
    ends = rng.permutation(np.repeat(np.arange(nodes), 3))
    first, second = ends[0::2], ends[1::2]
    keep = rng.random(len(first)) < prob
    return largest_share(first[keep], second[keep], nodes)


def honeycomb_share(length, prob, rng):
    """Honeycomb network drawn as a periodic brick wall (even length)."""
    row, col = np.indices((length, length))
    site = row * length + col
    right = np.roll(site, -1, axis=1)
    below = np.roll(site, -1, axis=0)
    vertical = (row + col) % 2 == 0
    first = np.concatenate([site.ravel(), site[vertical]])
    second = np.concatenate([right.ravel(), below[vertical]])
    degree = np.bincount(np.concatenate([first, second]))
    assert np.all(degree == 3)
    keep = rng.random(len(first)) < prob
    return largest_share(first[keep], second[keep], length**2)


# The recursion against exact enumeration of all bond configurations.
exact_q = branch_failures(p, 3)
enumerated = {}
for depth in (1, 2, 3):
    enumerated[depth] = reach_by_enumeration(depth, p)
    assert enumerated[depth] == 1 - exact_q[depth]**3

# The limit of the recursion, below, at and above threshold.
q_values = branch_failures(float(p), 300)
assert all(b >= a - 1e-15 for a, b in zip(q_values, q_values[1:]))
assert abs(q_values[-1] - float(Q)) < 1e-12
assert abs(branch_failures(0.4, 300)[-1] - 1) < 1e-12
# At threshold the approach is slow, with 1 - Q_n close to 2/n.
assert abs(branch_failures(0.5, 20000)[-1] - 1) < 2e-4

# Finite clusters: explicit growth against the branch count, then the sum.
grown = grow_clusters(7)
assert np.allclose(cluster_weights(1.0, 7), grown, rtol=0, atol=1e-9)
sizes = size_probabilities(float(p))
finite_sum = sizes.sum()
assert abs(finite_sum - float(Q**3)) < 1e-10
finite_low = size_probabilities(0.4).sum()
assert abs(finite_low - 1) < 1e-10
finite_high = size_probabilities(0.7).sum()
assert abs(finite_high - (0.3 / 0.7)**3) < 1e-10

# Simulations: a graph with mostly long loops, and one with short loops.
rng = np.random.default_rng(12345)
random_nodes = 400000
random_share = random_graph_share(random_nodes, float(p), rng)
# Tolerance covers the statistical scatter of one finite sample.
assert abs(random_share - float(P)) < 0.01
small_length, large_length, small_samples = 200, 1000, 10
honey_small = np.mean([honeycomb_share(small_length, float(p), rng)
                       for _ in range(small_samples)])
honey_large = honeycomb_share(large_length, float(p), rng)
assert honey_large < 0.5 * honey_small
assert honey_large < 0.1

print("All numbers are dimensionless.")
print(f"bond probability p = {float(p):.1f} = {p}")
print(f"branch failure probability Q = {Q} = {float(Q):.6f}")
print(f"finite-cluster probability Q^3 = {Q**3} = {float(Q**3):.6f}")
print(f"infinite-cluster probability P = {P} = {float(P):.6f}")
print("Depth n, Q_n, probability that the node reaches depth n:")
for n in (1, 2, 3, 5, 10, 20, 40):
    print(f"  n = {n:2d}  Q_n = {q_values[n]:.6f}"
          f"  reach = {1 - q_values[n]**3:.6f}")
print("Exact enumeration of all bond configurations:")
for depth, value in enumerated.items():
    print(f"  depth {depth}: reach = {float(value):.6f}")
print("Clusters holding the chosen node, sizes 1 to 7:", grown)
print("Probability that the cluster has at most s nodes:")
for s in (1, 2, 3, 10, 100, 1500):
    print(f"  s = {s:4d}  sum = {sizes[:s].sum():.6f}")
print(f"finite-cluster sum at p = 0.4: {finite_low:.6f}")
print(f"finite-cluster sum at p = 0.7: {finite_high:.6f}")
print(f"random graph, {random_nodes} nodes, three bonds each:")
print(f"  share in largest cluster = {random_share:.4f}")
print("Honeycomb lattice at the same p, share in largest cluster:")
print(f"  {small_length**2} nodes, mean of {small_samples} samples:"
      f" {honey_small:.4f}")
print(f"  {large_length**2} nodes, one sample: {honey_large:.4f}")
print("tests ok")
```

Running it gives:

```
All numbers are dimensionless.
bond probability p = 0.6 = 3/5
branch failure probability Q = 2/3 = 0.666667
finite-cluster probability Q^3 = 8/27 = 0.296296
infinite-cluster probability P = 19/27 = 0.703704
Depth n, Q_n, probability that the node reaches depth n:
  n =  1  Q_n = 0.400000  reach = 0.936000
  n =  2  Q_n = 0.496000  reach = 0.877976
  n =  3  Q_n = 0.547610  reach = 0.835785
  n =  5  Q_n = 0.601788  reach = 0.782063
  n = 10  Q_n = 0.648487  reach = 0.727289
  n = 20  Q_n = 0.664827  reach = 0.706149
  n = 40  Q_n = 0.666646  reach = 0.703732
Exact enumeration of all bond configurations:
  depth 1: reach = 0.936000
  depth 2: reach = 0.877976
  depth 3: reach = 0.835785
Clusters holding the chosen node, sizes 1 to 7: [1, 3, 9, 28, 90, 297, 1001]
Probability that the cluster has at most s nodes:
  s =    1  sum = 0.064000
  s =    2  sum = 0.110080
  s =    3  sum = 0.143258
  s =   10  sum = 0.240100
  s =  100  sum = 0.296162
  s = 1500  sum = 0.296296
finite-cluster sum at p = 0.4: 1.000000
finite-cluster sum at p = 0.7: 0.078717
random graph, 400000 nodes, three bonds each:
  share in largest cluster = 0.7053
Honeycomb lattice at the same p, share in largest cluster:
  40000 nodes, mean of 10 samples: 0.0264
  1000000 nodes, one sample: 0.0023
tests ok
```
